# Barrett's Permittivity and the Zero-Point Suppression of Ferroelectric Order: test program

```python
"""
Result under test: Barrett's permittivity of a lattice of quantum oscillators,
    eps = C / [ (T1/2) coth(T1/(2T)) - T0 ],
and the condition T0 < T1/2 under which zero-point motion prevents ordering.
Site energy: p^2/2m + a u^2/2 + b u^4/4 - F u, with mean-field force F = qE + J<u>.
Omega = sqrt(a/m), T1 = hbar Omega/kB, T0 = a(J-a)/(3 b kB),
C = n q^2 a/(3 b kB eps0), n = cells per volume.
Tests use reduced units hbar = m = a = kB = 1, so T1 = 1 and T0 = (J-1)/(3b).
The site is diagonalized in an oscillator basis; the formulas are not used there.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

SIZE = 100
PAD = SIZE + 8
ladder = np.diag(np.sqrt(np.arange(1, PAD)), 1)
x_full = (ladder + ladder.T) / np.sqrt(2)
x2_full = x_full @ x_full
X1 = x_full[:SIZE, :SIZE]
X2 = x2_full[:SIZE, :SIZE]
X3 = (x2_full @ x_full)[:SIZE, :SIZE]
X4 = (x2_full @ x2_full)[:SIZE, :SIZE]
H0 = np.diag(np.arange(SIZE) + 0.5)


def moments(b, T, F):
    """Thermal <u>, <u^2>, <u^3> of one site by diagonalization."""
    energy, vec = np.linalg.eigh(H0 + 0.25 * b * X4 - F * X1)
    weight = np.exp(-(energy - energy[0]) / T)
    weight /= weight.sum()
    return [float(np.sum(weight * np.sum(vec * (M @ vec), axis=0)))
            for M in (X1, X2, X3)]


def site_stiffness(b, T):
    """Inverse static response dF/d<u> at F = 0, from finite differences."""
    F = 0.02
    g1 = moments(b, T, F)[0] / F
    g2 = moments(b, T, 2 * F)[0] / (2 * F)
    return 3.0 / (4.0 * g1 - g2)


def classical_stiffness(b, T):
    """Inverse static response of the classical site, T/<u^2>."""
    def boltzmann(u):
        return np.exp(-(0.5 * u * u + 0.25 * b * u**4) / T)
    L = 12.0 * np.sqrt(T)
    norm = quad(boltzmann, 0, L, epsabs=0, epsrel=1e-10, limit=200)[0]
    second = quad(lambda u: u * u * boltzmann(u), 0, L,
                  epsabs=0, epsrel=1e-10, limit=200)[0]
    return T * norm / second


def coth(x):
    return 1.0 / np.tanh(x)


def barrett_bracket(T, T1, T0):
    return 0.5 * T1 * coth(0.5 * T1 / T) - T0


def ordering_temperature(T1, T0):
    return 0.5 * T1 / np.arctanh(0.5 * T1 / T0)


# Thermal variance of the harmonic site, also under a constant force
for T in (0.1, 0.5, 2.0):
    for F in (0.0, 0.9):
        u1, u2, u3 = moments(0.0, T, F)
        assert abs(u2 - u1**2 - 0.5 * coth(0.5 / T)) < 1e-8

# Exact force balance F = <u> + b <u^3> at strong anharmonicity
u1, u2, u3 = moments(0.3, 0.7, 0.9)
balance_error = abs(u1 + 0.3 * u3 - 0.9)
assert balance_error < 1e-8

# First-order stiffness: the error must fall as b^2
stiffness_ratios = []
for T in (0.02, 1.0):
    err = [site_stiffness(b, T) - (1 + 1.5 * b * coth(0.5 / T))
           for b in (0.002, 0.004)]
    stiffness_ratios.append(err[1] / err[0])
    assert abs(stiffness_ratios[-1] - 4) < 0.25

# First-order equation of state at a finite force: error again of order b^2
err = []
for b in (0.002, 0.004):
    u = moments(b, 0.5, 0.8)[0]
    err.append(0.8 - u - b * (u**3 + 1.5 * u * coth(1.0)))
state_ratio = err[1] / err[0]
assert abs(state_ratio - 4) < 0.25

# Threshold, transition temperature and spontaneous displacement, weak b
b_weak = 0.001
threshold = (site_stiffness(b_weak, 0.02) - 1) / (3 * b_weak)
assert abs(threshold - 0.5) < 0.005
J_order = 1 + 3 * b_weak * 0.8
Tc_diag = brentq(lambda T: site_stiffness(b_weak, T) - J_order, 0.2, 1.5,
                 xtol=1e-7)
Tc_formula = ordering_temperature(1.0, 0.8)
assert abs(Tc_diag / Tc_formula - 1) < 0.01
T_half = 0.5 * Tc_formula
u_diag = brentq(lambda u: moments(b_weak, T_half, J_order * u)[0] - u, 0.4, 1.6)
u_formula = np.sqrt(-3 * barrett_bracket(T_half, 1.0, 0.8))
assert abs(u_diag / u_formula - 1) < 0.02

# Below threshold: no self-consistent displacement, yet the classical site orders
J_para = 1 + 3 * b_weak * 0.4
for T in (0.02, 0.3, 1.0):
    for u in np.linspace(0.05, 3.0, 20):
        assert moments(b_weak, T, J_para * u)[0] < u
Tc_classical = brentq(lambda T: classical_stiffness(b_weak, T) - J_para, 0.05, 2)
assert abs(Tc_classical / 0.4 - 1) < 0.01

# Worked example: rough strontium-titanate-like values
T1, T0, C = 80.0, 36.0, 8.0e4
cell, mass_u, charge_e = 0.39e-9, 24.0, 8.0
m = mass_u * sc.atomic_mass
q = charge_e * sc.e
n = cell**-3
Omega = sc.k * T1 / sc.hbar
a = m * Omega**2
b = n * q**2 * a / (3 * sc.k * sc.epsilon_0 * C)
J = a + 3 * b * sc.k * T0 / a
var0 = sc.hbar / (2 * m * Omega)
K0 = a - J + 3 * b * var0
eps0K = n * q**2 / (sc.epsilon_0 * K0)
assert abs(eps0K / (C / (0.5 * T1 - T0)) - 1) < 1e-9
to_eV_nm2 = 1e-18 / sc.e
to_eV_nm4 = 1e-36 / sc.e

mass_ratio_c = (T1 / (2 * T0))**2
T1_heavy = T1 / np.sqrt(1.5)
Tc_heavy = ordering_temperature(T1_heavy, T0)
u_nl = np.sqrt(0.1 * K0 / (3 * b))
E_nl = (K0 * u_nl + b * u_nl**3) / q
high_T_excess = barrett_bracket(300.0, T1, T0) - (300.0 - T0)
assert abs(high_T_excess / (T1**2 / (12 * 300.0)) - 1) < 0.01

# Higher anharmonicity with the example's own constants, in units of a
b_red = b * sc.hbar / (m * Omega) / a
strength = n * q**2 / (sc.epsilon_0 * a)
k_first = 1 + 1.5 * b_red
k_diag = site_stiffness(b_red, 0.02)
K_diag = k_diag - J / a
j_adj = k_diag - strength / eps0K
Tc_cl_adj = T1 * brentq(lambda T: classical_stiffness(b_red, T) - j_adj, 0.01, 5)
for T in (0.02, 1.0):
    response = [moments(b_red, T, F)[0] / F for F in np.linspace(0.1, 5, 25)]
    assert np.all(np.diff(response) < 0)
    assert j_adj * response[0] < 1

# Dispersion: simple cubic nearest-neighbour coupling, zero-point variance
points = (np.arange(48) + 0.5) * np.pi / 48
c = np.cos(points)
gamma = (c[:, None, None] + c[None, :, None] + c[None, None, :]) / 3
kq = K0 / a + (J / a) * (1 - gamma)
disp_ratio = np.mean(kq**-0.5) / (K0 / a + J / a)**-0.5
soft_T = T1 * np.sqrt(K0 / a)

print("TESTS (reduced units, T1 = 1)")
print(f"force-balance error at b=0.3: {balance_error:.1e}")
print(f"stiffness error ratio on doubling b, T=0.02: {stiffness_ratios[0]:.3f}")
print(f"stiffness error ratio on doubling b, T=1: {stiffness_ratios[1]:.3f}")
print(f"equation-of-state error ratio on doubling b: {state_ratio:.3f}")
print(f"threshold T0/T1 by diagonalization, b=0.001: {threshold:.4f}")
print(f"Tc/T1 for T0/T1=0.8: diag {Tc_diag:.4f}, formula {Tc_formula:.4f}")
print(f"displacement at Tc/2: diag {u_diag:.4f}, formula {u_formula:.4f}")
print(f"classical Tc/T1 for T0/T1=0.4: {Tc_classical:.4f}")
print("EXAMPLE INPUTS (rough)")
print(f"T1 = {T1:.0f} K, T0 = {T0:.0f} K, C = {C:.1e} K")
print(f"cell = {cell*1e9:.2f} nm, mass = {mass_u:.0f} u, charge = {charge_e:.0f} e")
print("EXAMPLE RESULTS")
print(f"hbar Omega = {sc.hbar*Omega/sc.e*1e3:.3f} meV")
print(f"a = {a*to_eV_nm2:.2f} eV/nm^2")
print(f"J = {J*to_eV_nm2:.2f} eV/nm^2")
print(f"b = {b*to_eV_nm4:.3e} eV/nm^4")
print(f"K(0) = {K0*to_eV_nm2:.3f} eV/nm^2")
print(f"zero-point rms displacement = {np.sqrt(var0)*1e9:.4f} nm")
print(f"margin T1/2 - T0 = {0.5*T1-T0:.1f} K")
print(f"permittivity at T -> 0 = {eps0K:.0f}")
print(f"critical mass ratio = {mass_ratio_c:.3f}")
print(f"mass x 1.5: T1 = {T1_heavy:.2f} K, Tc = {Tc_heavy:.2f} K")
print(f"bracket minus (T - T0) at 300 K = {high_T_excess:.3f} K")
print(f"field for 3b<u>^2 = 0.1 K(0): {E_nl*1e-5:.2f} kV/cm")
print("NEGLECTED EFFECTS, SAME NUMBERS")
for T in (0.01 * T1, 100.0, 300.0):
    r = 1.5 * b_red * coth(0.5 * T1 / T)
    print(f"3b<u^2>/a at {T:.1f} K = {r:.3f}")
print(f"site stiffness/a at T->0: first order {k_first:.4f}, diag {k_diag:.4f}")
print(f"J/a = {J/a:.4f}; K(0)/a: first order {K0/a:.4f}, diag {K_diag:.4f}")
print(f"J/a readjusted to the same permittivity at T->0 = {j_adj:.4f}")
print(f"classical ordering temperature, readjusted J = {Tc_cl_adj:.2f} K")
for T in (4.0, 20.0, 50.0, 100.0, 300.0):
    eb = C / barrett_bracket(T, T1, T0)
    ed = strength / (site_stiffness(b_red, T / T1) - j_adj)
    print(f"permittivity at {T:.0f} K: Barrett {eb:.0f}, diag readjusted {ed:.0f}")
print(f"zero-point variance, dispersive/flat = {disp_ratio:.4f}")
print(f"relative excess of that variance multiplied by T1/2 = {(disp_ratio-1)*0.5*T1:.2f} K")
print(f"soft-mode quantum hbar sqrt(K(0)/m)/kB = {soft_T:.2f} K")
print("verified")
```

It prints:

```
TESTS (reduced units, T1 = 1)
force-balance error at b=0.3: 2.8e-15
stiffness error ratio on doubling b, T=0.02: 3.976
stiffness error ratio on doubling b, T=1: 3.910
equation-of-state error ratio on doubling b: 3.897
threshold T0/T1 by diagonalization, b=0.001: 0.4995
Tc/T1 for T0/T1=0.8: diag 0.6851, formula 0.6820
displacement at Tc/2: diag 0.8581, formula 0.8551
classical Tc/T1 for T0/T1=0.4: 0.4008
EXAMPLE INPUTS (rough)
T1 = 80 K, T0 = 36 K, C = 8.0e+04 K
cell = 0.39 nm, mass = 24 u, charge = 8 e
EXAMPLE RESULTS
hbar Omega = 6.894 meV
a = 27.29 eV/nm^2
J = 36.07 eV/nm^2
b = 2.576e+04 eV/nm^4
K(0) = 0.976 eV/nm^2
zero-point rms displacement = 0.0112 nm
margin T1/2 - T0 = 4.0 K
permittivity at T -> 0 = 20000
critical mass ratio = 1.235
mass x 1.5: T1 = 65.32 K, Tc = 21.61 K
bracket minus (T - T0) at 300 K = 1.776 K
field for 3b<u>^2 = 0.1 K(0): 1.42 kV/cm
NEGLECTED EFFECTS, SAME NUMBERS
3b<u^2>/a at 0.8 K = 0.358
3b<u^2>/a at 100.0 K = 0.942
3b<u^2>/a at 300.0 K = 2.699
site stiffness/a at T->0: first order 1.3577, diag 1.3003
J/a = 1.3220; K(0)/a: first order 0.0358, diag -0.0217
J/a readjusted to the same permittivity at T->0 = 1.2645
classical ordering temperature, readjusted J = 41.57 K
permittivity at 4 K: Barrett 20000, diag readjusted 20000
permittivity at 20 K: Barrett 14565, diag readjusted 17668
permittivity at 50 K: Barrett 3301, diag readjusted 6204
permittivity at 100 K: Barrett 1155, diag readjusted 2544
permittivity at 300 K: Barrett 301, diag readjusted 887
zero-point variance, dispersive/flat = 1.0984
relative excess of that variance multiplied by T1/2 = 3.94 K
soft-mode quantum hbar sqrt(K(0)/m)/kB = 15.13 K
verified
```
